\section*{Scattering-matrix recursion for thick absorbing anisotropic layers}

\section{Definitions and conventions}

A stack of homogeneous, nonmagnetic layers lies between a transparent isotropic ambient of index 1 and a transparent isotropic substrate of index $n_s$. The $z$ axis points into the stack. Fields vary as $e^{-i\omega t}$ and as $e^{ik_0\xi x}$, with $k_0=\omega/c$ and $\xi=\sin\theta$ for incidence angle $\theta$; nothing depends on $y$. The magnetic field is multiplied by the vacuum impedance, so that
\begin{equation}
\nabla\times\mathbf E=ik_0\mathbf H,\qquad \nabla\times\mathbf H=-ik_0\,\varepsilon\mathbf E .
\label{maxwell}
\end{equation}
Every layer absorbs: $\varepsilon''=(\varepsilon-\varepsilon^\dagger)/2i$ is positive definite. The tensor $\varepsilon$ is otherwise general.

The components $\mathbf F=(E_x,E_y,H_x,H_y)^T$ are continuous at interfaces. The $z$ components of \eqref{maxwell} contain no $z$ derivative. They give $H_z=\xi E_y$ and $\xi H_y=-(\varepsilon\mathbf E)_z$, hence
\begin{equation}
E_z=-\frac{\varepsilon_{zx}E_x+\varepsilon_{zy}E_y+\xi H_y}{\varepsilon_{zz}} .
\label{ez}
\end{equation}
The division is allowed because $\operatorname{Im}\varepsilon_{zz}=\varepsilon''_{zz}>0$. The other four components become
\begin{align}
\partial_zE_x&=ik_0(H_y+\xi E_z), & \partial_zE_y&=-ik_0H_x,\nonumber\\
\partial_zH_x&=ik_0\left[\xi^2E_y-(\varepsilon\mathbf E)_y\right], & \partial_zH_y&=ik_0(\varepsilon\mathbf E)_x .
\label{system}
\end{align}
With \eqref{ez} inserted this is $\partial_z\mathbf F=ik_0\mathsf K\mathbf F$, where $\mathsf K$ is a constant $4\times4$ matrix in each layer. Its eigenvectors form the columns of $W$ and its eigenvalues $q$ the diagonal matrix $Q$, so $\mathsf KW=WQ$. I assume that $W$ is invertible, which excludes coalescing modes.

In an isotropic medium of index $n$, with $q=\sqrt{n^2-\xi^2}$, the chosen columns are $(\pm q/n,0,0,n)$ for $p$ and $(0,1,\mp q,0)$ for $s$; upper signs are forward waves. Amplitudes are ordered $(p,s)$. A reflected $p$ wave of positive amplitude has $E_x<0$, so an isotropic surface at normal incidence has $r_{pp}=-r_{ss}$. The ellipsometric angles are defined by $r_{pp}/r_{ss}=\tan\Psi\,e^{i\Delta}$. The usual ellipsometric convention, with time factor $e^{+i\omega t}$ and index $n-ik$, gives the same $\Psi$ but $360^\circ-\Delta$; the value $237.71^\circ$ found below reads $122.29^\circ$ there, and all shifts of $\Delta$ change sign.

\section{Which modes are forward}

A mode with real $q$ would have a real wave vector $\mathbf k=k_0\boldsymbol\kappa$, $\boldsymbol\kappa=(\xi,0,q)$, and \eqref{maxwell} would give $\boldsymbol\kappa\times(\boldsymbol\kappa\times\mathbf E)+\varepsilon\mathbf E=0$. Multiplication by $\mathbf E^\dagger$ gives
\[
|\boldsymbol\kappa\cdot\mathbf E|^2-\kappa^2|\mathbf E|^2+\mathbf E^\dagger\varepsilon\mathbf E=0 .
\]
The first two terms are real, so the imaginary part is $\mathbf E^\dagger\varepsilon''\mathbf E=0$. This forces $\mathbf E=0$ and then $\mathbf H=0$. No eigenvalue is real.

Now deform $\varepsilon$ along a straight line into an isotropic absorbing tensor. The matrix $\varepsilon''$ stays positive definite, the eigenvalues move continuously, and none can cross the real axis. The isotropic end has $q=\pm\sqrt{\varepsilon-\xi^2}$, each twice. Every absorbing layer therefore has two forward modes with $\operatorname{Im}q>0$ and two backward modes with $\operatorname{Im}q<0$. Sorting by $\operatorname{Im}q$ identifies them. I write $Q_+$ and $Q_-$ for the two diagonal blocks and $\kappa_1\ge\kappa_2>0$ for the imaginary parts of the forward $q$.

\section{What goes wrong with the transfer matrix}

The naive scheme carries the field from the bottom of the stack to the top. Going up through a layer of thickness $d_j$ multiplies $\mathbf F$ by $W_je^{-ik_0Q_jd_j}W_j^{-1}$. With $W_a$ and $W_s$ for ambient and substrate,
\begin{equation}
M=W_a^{-1}\Big[\prod_jW_je^{-ik_0Q_jd_j}W_j^{-1}\Big]W_s,\qquad
\begin{pmatrix}f_a\\b_a\end{pmatrix}=M\begin{pmatrix}f_s\\0\end{pmatrix},
\label{transfer}
\end{equation}
where $f$ and $b$ are forward and backward amplitude pairs and no wave enters from the substrate. The upper row gives $f_s=M_{11}^{-1}f_a$, the lower one $b_a=M_{21}f_s$. Thus
\begin{equation}
t=M_{11}^{-1},\qquad r=M_{21}M_{11}^{-1}.
\label{rt}
\end{equation}
These formulas are correct in exact arithmetic.

\textbf{Overflow.} A forward mode followed upward grows as $e^{k_0\kappa d}$. The largest double-precision number is about $e^{709.8}$, so the matrix overflows near $d=709.8/(k_0\kappa_1)$.

\textbf{Lost digits.} For one thick layer set $A=W_a^{-1}W$ and $B=W^{-1}W_s$. Dropping the decaying exponentials,
\[
M_{11}\simeq A_{11}e^{-ik_0Q_+d}B_{11},\qquad M_{21}\simeq A_{21}e^{-ik_0Q_+d}B_{11}.
\]
In $r=M_{21}M_{11}^{-1}\simeq A_{21}A_{11}^{-1}$ the exponentials cancel, and the result is the reflection of a half-space. The computer must perform this cancellation with rounded entries. Each product above is a sum of two rank-one matrices, of sizes $e^{k_0\kappa_1d}$ and $e^{k_0\kappa_2d}$. With rounding unit $u$, the stored entries carry errors $\delta M\sim u\,e^{k_0\kappa_1d}$. Varying $rM_{11}=M_{21}$ to first order gives
\begin{equation}
\delta r=(\delta M_{21}-r\,\delta M_{11})M_{11}^{-1}.
\end{equation}
Here $M_{11}^{-1}=t$, whose size is set by the less damped mode, $e^{-k_0\kappa_2d}$. Therefore
\begin{equation}
|\delta r|\sim u\,e^{k_0(\kappa_1-\kappa_2)d}.
\label{loss}
\end{equation}
The prefactor is not fixed by this estimate, which assumes that the lower interface mixes the two modes. If each mode couples to only one substrate polarization, as for a uniaxial layer with its $c$ axis in the plane of incidence, $B_{11}$ is diagonal up to ordering. Each column of $M$ then has a single growth rate and its rounding errors scale with that column. The loss is absent, as long as no column overflows or underflows, only if the off-diagonal entries of $B_{11}$ are stored as exact zeros. A residual mixing of relative size $\eta$ gives $|\delta r|\sim u\,\eta\,e^{k_0(\kappa_1-\kappa_2)d}$. Mixing at the rounding level, $\eta\sim u$, which numerical eigenvectors or a rounded $\sin180^\circ$ can introduce, only postpones the loss to about twice the thickness. Once \eqref{loss} reaches one, rounding of the strongly growing mode has buried the other mode, and $M_{11}$ is numerically singular.

This loss is separate from overflow. Multiplying $M$ by $e^{-k_0\kappa_1d}$ removes overflow, but it multiplies $\delta M$ by the same factor and $M_{11}^{-1}$ by its inverse, so \eqref{loss} is unchanged. If the thick layer is isotropic, $\kappa_1=\kappa_2$ and the estimate predicts no growing error in $r$.

\textbf{The opposite direction.} One might carry the field downward, with $N=M^{-1}$. The conditions $f_s=N_{11}f_a+N_{12}b_a$ and $0=N_{21}f_a+N_{22}b_a$ give
\[
r=-N_{22}^{-1}N_{21},\qquad t=N_{11}-N_{12}N_{22}^{-1}N_{21}.
\]
Now the backward modes grow. Let their rates equal the forward ones, as they do in the example below. To first order, $N_{22}\delta r=-(\delta N_{21}+\delta N_{22}r)$, and $t=N_{11}+N_{12}r$ then gives
\[
\delta t=\delta N_{11}+\delta N_{12}r-N_{12}N_{22}^{-1}(\delta N_{21}+\delta N_{22}r).
\]
The matrix $N_{12}N_{22}^{-1}$ is the reflection matrix seen from the substrate and does not grow with $d$. Hence $\delta t\sim u\,e^{k_0\kappa_1d}$, while $t\sim e^{-k_0\kappa_2d}$: the relative error is $u\,e^{k_0(\kappa_1+\kappa_2)d}$. A tiny number is being formed as the difference of huge ones.

\section{The recursion}

Both failures come from following a wave against its direction of decay. The cure is to give each section of the stack its incoming amplitudes and ask for the outgoing ones:
\begin{equation}
b_1=rf_1+t'b_2,\qquad f_2=tf_1+r'b_2,
\end{equation}
where 1 is the upper side and 2 the lower side.

\textbf{Interface.} Continuity, $W_a(f_a,b_a)^T=W_b(f_b,b_b)^T$ for any adjoining media $a$ and $b$, gives with $I=W_a^{-1}W_b$
\[
f_a=I_{11}f_b+I_{12}b_b,\qquad b_a=I_{21}f_b+I_{22}b_b .
\]
The first equation is solved for $f_b$, and the result is put into the second:
\begin{align}
t&=I_{11}^{-1}, & r'&=-I_{11}^{-1}I_{12},\nonumber\\
r&=I_{21}I_{11}^{-1}, & t'&=I_{22}-I_{21}I_{11}^{-1}I_{12}.
\label{interface}
\end{align}
No thickness appears here.

\textbf{Propagation.} Forward amplitudes are carried down and backward amplitudes up:
\begin{equation}
t=X_+=e^{ik_0Q_+d},\quad t'=X_-=e^{-ik_0Q_-d},\quad r=r'=0 .
\label{prop}
\end{equation}
The diagonal entries have moduli $e^{-k_0\operatorname{Im}q_+d}$ and $e^{k_0\operatorname{Im}q_-d}$, all below one.

\textbf{Joining.} Let section $A$ lie above section $B$, with amplitudes $f,b$ between them:
\[
f=t_Af_1+r'_Ab,\qquad b=r_Bf+t'_Bb_2 .
\]
Inserting the second into the first and collecting $f$,
\[
f=D\,(t_Af_1+r'_At'_Bb_2),\qquad D=(1-r'_Ar_B)^{-1}.
\]
Then $b=r_BDt_Af_1+(1+r_BDr'_A)t'_Bb_2$. Inserting both into $b_1=r_Af_1+t'_Ab$ and $f_2=t_Bf+r'_Bb_2$ gives
\begin{align}
r&=r_A+t'_Ar_BDt_A, & t&=t_BDt_A,\nonumber\\
r'&=r'_B+t_BDr'_At'_B, & t'&=t'_A(1+r_BDr'_A)t'_B .
\label{join}
\end{align}
The algorithm starts with $r=r'=0$, $t=t'=1$. For each layer from the top it joins the interface \eqref{interface} and then the propagation \eqref{prop}. The interface to the substrate comes last.

\section{Why the inverses exist}

For real $\xi$ the flux $S=\operatorname{Re}(E_xH_y^*-E_yH_x^*)$ obeys, from \eqref{maxwell},
\begin{equation}
\frac{dS}{dz}=\operatorname{Re}\left[\mathbf H^*\!\cdot\nabla\times\mathbf E-\mathbf E\cdot(\nabla\times\mathbf H)^*\right]=-k_0\,\mathbf E^\dagger\varepsilon''\mathbf E .
\label{flux}
\end{equation}
The magnetic term is $\operatorname{Re}(ik_0|\mathbf H|^2)=0$; the electric one is $k_0\operatorname{Im}[\mathbf E\cdot(\varepsilon\mathbf E)^*]$.

Suppose $1-r'_Ar_B$ is singular when an interface $B$ is joined. Then a nonzero $f$ with $f=r'_Ar_Bf$ describes a field with no incoming wave on either side, the medium below $B$ being continued as a half-space. Far above, $S\le0$, since the waves leave upward; far below, $S\ge0$. The flux cannot fall with $z$ overall, yet \eqref{flux} says that it cannot rise. The absorption must vanish, so $\mathbf E=0$ in every absorbing layer, including the one where $f\ne0$: a contradiction. If $I_{11}$ were singular, the same argument would apply to two half-spaces, at least one of them absorbing. The field vanishes there and, by continuity, in the other.

Thickness also helps. After propagation, \eqref{join} gives $r'=X_+r'_AX_-\to0$, so the next $D$ tends to the unit matrix. The proof does not bound the inverses uniformly: very weak absorption near a guided resonance can make $1-r'_Ar_B$ ill-conditioned. Nearly coalescing modes make $W$ ill-conditioned, which the recursion does not cure. In a transparent layer the sorting must use the flux for real $q$, and the existence proof above no longer applies.

\section{Thick-layer limit}

Let $A$ be the stack down to the top of the thick layer and $r_B$ the reflection at its lower face. Propagation changes $t_A$ to $X_+t_A$ and $t'_A$ to $t'_AX_-$, so \eqref{join} gives
\begin{equation}
r-r_A=t'_AX_-\,r_BD\,X_+t_A .
\end{equation}
With equal forward and backward rates the slowest term falls as $e^{-2k_0\kappa_2d}$: one passage down and one up. The limit $r_A$ is the reflection matrix for an infinitely thick layer. When $t$ becomes too small to store it is replaced by zero, which changes $r$ by a negligible amount. A transmission that small, if needed, requires a separately stored logarithmic scale.

\section{Example: a barium titanate plate in the ultraviolet}

Tetragonal BaTiO$_3$ is uniaxial, and above its gap it absorbs both polarizations. At 250 nm (4.96 eV) I take $n_o+ik_o=2.5+1.2i$ and $n_e+ik_e=2.4+0.9i$. A domain 40 nm thick lies on a thick domain; both $c$ axes are in the surface plane, at azimuths $40^\circ$ and $-50^\circ$ from the plane of incidence. The substrate has $n_s=1.8$ and the incidence angle is $65^\circ$.

The forward modes of the thick domain have $q_1=2.366+1.268i$ and $q_2=2.262+0.966i$; the backward ones are their negatives. With $k_0=25.133\ \mu\mathrm m^{-1}$ the amplitude decay rates are 31.871 and 24.285 $\mu\mathrm m^{-1}$. Their difference is $7.59\ \mu\mathrm m^{-1}$, and $u=2.22\times10^{-16}$ gives $\ln(1/u)=36.04$. The transfer matrix should lose all digits of $r$ near
\[
d=\frac{36.04}{7.59\ \mu\mathrm m^{-1}}=4.75\ \mu\mathrm m,
\]
and overflow near $709.8/31.87=22.3\ \mu\mathrm m$. The loss comes long before the overflow.

\begin{center}
\begin{tabular}{rccc}
$d$ ($\mu$m) & recursion $\Psi,\Delta$ & transfer $\Psi,\Delta$ & error in $r$\\
1 & $14.23^\circ,\ 237.71^\circ$ & $14.23^\circ,\ 237.71^\circ$ & $4\times10^{-14}$\\
4 & $14.23^\circ,\ 237.71^\circ$ & $14.25^\circ,\ 237.78^\circ$ & $4\times10^{-4}$\\
5 & $14.23^\circ,\ 237.71^\circ$ & $9.96^\circ,\ 22.87^\circ$ & $0.5$\\
20 & $14.23^\circ,\ 237.71^\circ$ & $17.18^\circ,\ 260.05^\circ$ & $1.2$\\
500 & $14.23^\circ,\ 237.71^\circ$ & not a number & ---
\end{tabular}
\end{center}

The error is the largest entry of the difference between the two matrices $r$. At 5 and 20 $\mu$m the transfer matrix returns finite angles that look usable and are wrong. They are rounding noise: an equivalent order of operations gives quite different values, and at 4 $\mu$m the last digits change as well. Between 1 and 4 $\mu$m the fitted growth rate of the error is 7.62 $\mu\mathrm m^{-1}$, against 7.59 from \eqref{loss}. For the downward route, between 0.1 and 0.5 $\mu$m, the relative error in $t$ grows at 56.6 $\mu\mathrm m^{-1}$; the law gives $31.871+24.285\simeq56.16$.

Two comparisons separate the causes. With rescaled exponentials the transfer matrix stays finite at 25 thicknesses from 8 to 500 $\mu$m, but the error in $r$ is of order one. Its median is 0.46 here; this value is rounding noise, equivalent implementations give about 0.45 to 0.9, and at some thicknesses they return no finite $r$ at all. If the thick domain is replaced by an isotropic layer with the ordinary constants, the rescaled transfer matrix is correct at 500 $\mu$m to $10^{-16}$, although the anisotropic top domain still mixes $p$ and $s$. This replacement removes the mixing at the lower interface as well as the unequal decay. A birefringent thick domain with $n_e=2.2$ and $k_e\approx1.196$, tuned so that $\kappa_1=\kappa_2$, keeps the mixing and is also correct to about $10^{-16}$ at 500 $\mu$m. For $r$ from the upward route, thickness alone does not destroy the digits; here unequal decay does, together with the mixing of the two modes at the lower interface. The downward route to $t$ is different: it loses its digits in a thick isotropic layer too, because its error law contains the sum of the decay rates and not their difference.

The recursion was compared with the transfer formula evaluated in 150-digit arithmetic, using matrix exponentials of $\mathsf K$ instead of modes. At 0.2, 3, 8 and 20 $\mu$m the largest deviation is $4\times10^{-16}$ in $r$ and, relative to the largest entry, $10^{-12}$ in $t$. For a random stack of five layers with general absorbing tensors, in 200-digit arithmetic, the deviation is $10^{-14}$. The formula \eqref{rt} is thus sound, and finite precision is what defeats it. As an energy test, the thick domain was reduced to 50 nm and lit with equal, in-phase $p$ and $s$ amplitudes. The reflected and transmitted fractions are 0.27922 and 0.00452; integrating \eqref{flux} over the layers gives an absorbed fraction of 0.71626. The sum is 1.00000.

For the 500 $\mu$m plate $r_{pp}=0.0765+0.1727i$ and $r_{ss}=-0.7370-0.1086i$. Their moduli are 0.189 and 0.745, so $\tan\Psi=0.254$. The cross-polarized entries have modulus 0.023, about 3\% of $|r_{ss}|$. The substrate signal in $r$ falls at a fitted 48.5 $\mu\mathrm m^{-1}$ between 0.40 and 0.65 $\mu$m, against $2k_0\kappa_2=48.6$. At 500 $\mu$m the result equals that of the half-space in every stored digit.

\section{The model beside a real plate}

The optical constants are rough round values for BaTiO$_3$ above its gap, and the size of the dichroism is a model choice. The 4.75 $\mu$m limit inherits this uncertainty: at fixed wavelength, half the difference $\kappa_1-\kappa_2$ would double it. For the 500 $\mu$m plate, raising $k_o$ and $k_e$ by 10\% shifts $\Psi$ by $1.2^\circ$ and $\Delta$ by $0.1^\circ$. Real surfaces are not smooth. A 2 nm rough layer, modelled as a half-void Bruggeman mixture, shifts $\Psi$ by $0.8^\circ$ and $\Delta$ by $6.4^\circ$. For $\Delta$ the real parts of the optical constants matter most among the effects sized here: raising $n_o$ and $n_e$ by 10\% shifts it by $-11.0^\circ$, and lowering them by 10\% shifts it by $12.9^\circ$. The same changes shift $\Psi$ by at most $0.5^\circ$, less than the change of $k_o$ and $k_e$ does. The stacking of the domains is a model choice too: a flat wall parallel to the surface between two domains with perpendicular in-plane $c$ axes leaves a lattice mismatch of about 1\%, whereas strain-free walls between them stand upright. Exchanging the two domain orientations shifts $\Psi$ by $0.9^\circ$ and $\Delta$ by $-0.2^\circ$; an angle error of $0.1^\circ$ shifts $\Delta$ by $0.6^\circ$. A beam that covers many domains can also be depolarized, which a single matrix $r$ cannot describe. The digits of the recursion are therefore numerical accuracy within the model, not accuracy of a prediction for a given crystal. The full numerical output follows.

\section*{Table of computed values}
\begin{verbatim}
wavelength 250 nm, photon energy 4.959 eV, incidence 65 deg
rough constants: n_o 2.5, k_o 1.2, n_e 2.4, k_e 0.9, substrate n 1.8
top domain 40 nm, c azimuth 40 deg; thick domain c azimuth -50 deg
in-plane index xi 0.90631; k0 25.1327 per um
thick-domain mode forward 1: q = +2.36573 +1.26811 i
thick-domain mode forward 2: q = +2.26191 +0.96626 i
thick-domain mode backward 1: q = -2.26191 -0.96626 i
thick-domain mode backward 2: q = -2.36573 -1.26811 i
amplitude decay rates k0*kappa: 31.871, 24.285 per um
largest wave-equation residual, 300 random tensors: 8.3e-15
recursion vs multiprecision, 0.2 to 20 um: r 4.0e-16 (absolute), t 1.1e-12 (relative)
same, random five-layer stack: 1.4e-14
energy, 50 nm thick domain, 45 deg polarization: R 0.27922, T 0.00452, A 0.71626
growth of error in r: fitted 7.62, law 7.59 per um
growth of relative error in downward t: fitted 56.63, law 56.16 per um
rounding unit 2.22e-16; all digits of r lost near 4.75 um
overflow of transfer matrix near 22.27 um
rescaled transfer, 8 to 500 um: median error in r 4.60e-01
rescaled transfer, isotropic thick layer 500 um: error 1.1e-16
columns: d (um); recursion Psi, Delta (deg); transfer Psi, Delta (deg); error in r; max |t|
   0.2   14.2295  237.7137   14.2295  237.7137  3.3e-16  6.49e-04
   1.0   14.2295  237.7138   14.2295  237.7138  3.9e-14  2.00e-12
   3.0   14.2295  237.7138   14.2295  237.7138  3.4e-07  1.61e-33
   4.0   14.2295  237.7138   14.2485  237.7762  3.9e-04  4.57e-44
   5.0   14.2295  237.7138    9.9587   22.8650  5.0e-01  1.30e-54
   8.0   14.2295  237.7138   17.3516   86.8335  1.0e+00  2.97e-86
  20.0   14.2295  237.7138   17.1774  260.0538  1.2e+00  8.16e-213
 500.0   14.2295  237.7138       nan       nan  nan  0.00e+00
500 um plate, r_pp (out p, in p): +0.076543 +0.172706 i
500 um plate, r_ps (out p, in s): -0.015119 -0.016684 i
500 um plate, r_sp (out s, in p): +0.015119 +0.016684 i
500 um plate, r_ss (out s, in s): -0.736983 -0.108608 i
500 um plate minus half-space: 0.0e+00
decay of substrate signal in r: fitted 48.48, law 48.57 per um
neglected effects, 500 um plate: change of Psi, Delta (deg)
  roughness 2 nm: +0.756, +6.370
  domains exchanged: +0.882, -0.177
  k_o and k_e up 10 percent: +1.156, +0.083
  incidence up 0.1 deg: -0.069, +0.560
  wavelength up 1 nm, fixed constants: -0.004, +0.004
\end{verbatim}
